# Aluminium's 111 and 200 form factors from an empty-core potential: test program

```python
"""
Result under test: for fcc aluminium with an Ashcroft empty-core potential,
    V(q) = -4 pi Z cos(q Rc) / (Omega q^2 eps(q))      (atomic units),
the 111 form factor lies near the zero q0 = pi/(2 Rc) and is much smaller
than the 200 form factor.
Z: ion charge; Rc: core radius; Omega: volume per atom; a: cubic lattice
constant; eps: static Lindhard dielectric function; kF: Fermi wavevector.
Band splittings are E(even) - E(odd) under inversion about an atom.
Internal units are hartree and bohr; band energies are in eV.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
Z = 3
RC = 1.12
A_NM = 0.405                 # rough room-temperature value
A = A_NM / BOHR_NM


def fermi_wavevector(a):
    return (3 * np.pi**2 * 4 * Z / a**3) ** (1 / 3)


def response(q, a):
    """Magnitude of the static density response of the free gas."""
    kf = fermi_wavevector(a)
    x = q / (2 * kf)
    shape = 0.5 + (1 - x**2) / (4 * x) * np.log(np.abs((1 + x) / (1 - x)))
    return kf / np.pi**2 * shape


def dielectric(q, a):
    return 1 + 4 * np.pi * response(q, a) / q**2


def bare(q, a, rc):
    return -4 * np.pi * Z * np.cos(q * rc) / (a**3 / 4 * q**2)


def screened(q, a=A, rc=RC):
    return bare(q, a, rc) / dielectric(q, a)


def bare_by_quadrature(q):
    """Fourier integral with damping exp(-mu r), extrapolated to mu = 0."""
    damping = np.array([0.01, 0.02, 0.04, 0.08])
    values = []
    for mu in damping:
        integral = quad(lambda r: np.exp(-mu * r), RC, 40 / mu,
                        weight="sin", wvar=q, limit=500, epsabs=1e-10)[0]
        values.append(-4 * np.pi * Z * integral / (A**3 / 4 * q))
    return np.polyfit(damping, values, 3)[-1]


def dielectric_by_quadrature(q):
    """Principal-value sum over slices of the Fermi sphere."""
    kf = fermi_wavevector(A)
    integral = quad(lambda z: kf**2 - z**2, -kf, kf,
                    weight="cauchy", wvar=-q / 2)[0]
    return 1 + 4 * np.pi / q**2 * integral / (2 * np.pi**2 * q)


def band_splitting(k, cutoff, scale=1.0, only_two_shells=False):
    """Return signed splitting and second-order coupling S, both in eV.

    k and the cutoff on |k+G|^2 are in units of 2 pi/a and its square.
    """
    k = np.array(k, dtype=float)
    reach = int(np.sqrt(cutoff)) + 2
    waves = []
    for g in itertools.product(range(-reach, reach + 1), repeat=3):
        if g[0] % 2 == g[1] % 2 == g[2] % 2:
            s = k + np.array(g)
            if s @ s <= cutoff + 1e-9:
                waves.append(s)
    waves = np.array(waves)
    square = np.sum(waves**2, axis=1)
    difference = np.rint(square[:, None] + square[None, :]
                         - 2 * waves @ waves.T).astype(int)
    table = np.zeros(difference.max() + 1)
    shells = np.arange(1, len(table))
    table[1:] = screened(2 * np.pi / A * np.sqrt(shells)) * HARTREE_EV
    if only_two_shells:
        table[5:] = 0
    potential = table[difference]
    kinetic = 0.5 * (2 * np.pi / A) ** 2 * HARTREE_EV * square
    energy, vector = eigh(scale * potential + np.diag(kinetic),
                          subset_by_index=[0, 1])
    i = np.argmin(np.sum((waves - k) ** 2, axis=1))
    j = np.argmin(np.sum((waves + k) ** 2, axis=1))
    lower_is_odd = vector[i, 0] * vector[j, 0] < 0
    signed = (energy[1] - energy[0]) * (1 if lower_is_odd else -1)
    others = np.ones(len(waves), dtype=bool)
    others[[i, j]] = False
    second = np.sum(potential[i, others] * potential[others, j]
                    / (kinetic[i] - kinetic[others]))
    return signed, second


# Shortest reciprocal vectors from the primitive lattice vectors.
primitive = A / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
reciprocal = 2 * np.pi * np.linalg.inv(primitive).T
lengths = sorted({round(float(np.linalg.norm(np.array(m) @ reciprocal)), 9)
                  for m in itertools.product(range(-3, 4), repeat=3)
                  if any(m)})
g111 = 2 * np.pi * np.sqrt(3) / A
g200 = 4 * np.pi / A
assert np.allclose(lengths[:2], [g111, g200], atol=1e-8)

# Potential and screening from their defining integrals.
direct = []
for q in (g111, g200):
    v_direct = bare_by_quadrature(q)
    eps_direct = dielectric_by_quadrature(q)
    assert abs(v_direct / bare(q, A, RC) - 1) < 1e-3
    assert abs(eps_direct / dielectric(q, A) - 1) < 1e-6
    direct.append(v_direct / eps_direct)

q_zero = np.pi / (2 * RC)
delta111 = g111 * RC - np.pi / 2
delta200 = g200 * RC - np.pi / 2
eps111, eps200 = dielectric(g111, A), dielectric(g200, A)
ratio = 4 / 3 * eps200 / eps111 * np.sin(delta111) / np.sin(delta200)
assert abs(direct[0] / direct[1] / ratio - 1) < 2e-3
assert abs(g111 / q_zero - 1) < 0.02
assert abs(direct[0] / direct[1]) < 0.15
v111 = screened(g111) * HARTREE_EV
v200 = screened(g200) * HARTREE_EV

# Core radii at which the magnitude of the ratio reaches one third.


def ratio_at(rc):
    return screened(g111, rc=rc) / screened(g200, rc=rc)


rc_zero = np.pi / (2 * g111)
rc_low = brentq(lambda rc: ratio_at(rc) + 1 / 3, 1.0, 1.10)
rc_high = brentq(lambda rc: ratio_at(rc) - 1 / 3, 1.12, 1.30)

# Local-density exchange added to the screening.
kf = fermi_wavevector(A)
density = 12 / A**3
exchange_kernel = -np.pi / kf**2


def exchange_density(n):
    return -0.75 * (3 / np.pi) ** (1 / 3) * n ** (4 / 3)


step = 1e-3 * density
numeric_kernel = (exchange_density(density + step)
                  - 2 * exchange_density(density)
                  + exchange_density(density - step)) / step**2
assert abs(numeric_kernel / exchange_kernel - 1) < 1e-4
v_exchange = [bare(q, A, RC) * HARTREE_EV
              / (1 + (4 * np.pi / q**2 + exchange_kernel) * response(q, A))
              for q in (g111, g200)]

# Temperature and lifetime: rough typical material values.
expansion = 2.3e-5           # per K
debye_temperature = 400.0    # K
resistivity = 2.7e-8         # ohm m, near 300 K
t_room, t_hot = 300.0, 400.0
a_hot = A * (1 + expansion * (t_hot - t_room))
v_hot = [screened(q * A / a_hot, a=a_hot) * HARTREE_EV for q in (g111, g200)]
mass = 26.98 * const.atomic_mass
u_squared = (3 * const.hbar**2 * t_hot
             / (mass * const.k * debye_temperature**2)) * 1e18
smearing = [np.exp(-0.5 * (q / BOHR_NM) ** 2 * u_squared)
            for q in (g111, g200)]
density_si = 12 / (A_NM * 1e-9) ** 3
lifetime = const.m_e / (density_si * const.e**2 * resistivity)
broadening = const.hbar / lifetime / const.e

# Weak potentials of both signs isolate first and second order.
L_POINT, X_POINT = (0.5, 0.5, 0.5), (1, 0, 0)
second_order = []
weak = 0.02
for point, v in ((L_POINT, v111), (X_POINT, v200)):
    plus, second = band_splitting(point, 40, weak)
    minus, _ = band_splitting(point, 40, -weak)
    plus, minus = plus / weak, minus / (-weak)
    assert abs((plus + minus) / 2 / (2 * v) - 1) < 0.01
    assert abs((plus - minus) / (2 * weak) / (2 * second) - 1) < 0.02
    second_order.append(band_splitting(point, 80)[1])
assert abs(second_order[0]) > 0.5 * abs(v111)

# Full strength; the potential edge at Rc makes cutoff convergence slow.
full, two_shell = [], []
for point in (L_POINT, X_POINT):
    small_basis = band_splitting(point, 80)[0]
    large_basis = band_splitting(point, 150)[0]
    assert abs(large_basis - small_basis) < 0.05
    full.append(large_basis)
    two_shell.append(band_splitting(point, 80, only_two_shells=True)[0])

print(f"Ion charge Z: {Z}")
print(f"Core radius: {RC:.2f} bohr = {RC * BOHR_NM:.5f} nm")
print(f"Lattice constant (rough): {A_NM:.3f} nm")
print(f"Volume per atom: {A_NM**3 / 4:.6f} nm^3")
print(f"Fermi wavevector: {kf / BOHR_NM:.3f} nm^-1")
print(f"G111: {g111 / BOHR_NM:.3f} nm^-1")
print(f"G200: {g200 / BOHR_NM:.3f} nm^-1")
print(f"First zero q0: {q_zero / BOHR_NM:.3f} nm^-1")
print(f"G111/q0: {g111 / q_zero:.4f}")
print(f"G200/q0: {g200 / q_zero:.4f}")
print(f"G111*Rc: {g111 * RC:.4f} rad")
print(f"G200*Rc: {g200 * RC:.4f} rad")
print(f"delta111: {delta111:.4f} rad")
print(f"delta200: {delta200:.4f} rad")
print(f"cos(G111*Rc): {np.cos(g111 * RC):.4f}")
print(f"cos(G200*Rc): {np.cos(g200 * RC):.4f}")
print(f"Bare V111: {bare(g111, A, RC) * HARTREE_EV:.4f} eV")
print(f"Bare V200: {bare(g200, A, RC) * HARTREE_EV:.4f} eV")
print(f"Bare ratio V111/V200: {bare(g111, A, RC) / bare(g200, A, RC):.4f}")
print(f"Dielectric function at G111: {eps111:.4f}")
print(f"Dielectric function at G200: {eps200:.4f}")
print(f"Screened V111: {v111:.4f} eV")
print(f"Screened V200: {v200:.4f} eV")
print(f"Screened ratio V111/V200: {ratio:.4f}")
print(f"Ratio from defining integrals: {direct[0] / direct[1]:.4f}")
print(f"Core radius for V111=0: {rc_zero:.4f} bohr")
print(f"Lower Rc for |ratio|=1/3: {rc_low:.4f} bohr")
print(f"Upper Rc for |ratio|=1/3: {rc_high:.4f} bohr")
print(f"V111 with exchange screening: {v_exchange[0]:.4f} eV")
print(f"V200 with exchange screening: {v_exchange[1]:.4f} eV")
print(f"Ratio with exchange: {v_exchange[0] / v_exchange[1]:.4f}")
print(f"Expansion coefficient (rough): {expansion:.1e} K^-1")
print(f"Temperatures compared: {t_room:.0f} and {t_hot:.0f} K")
print(f"V111 after expansion: {v_hot[0]:.4f} eV")
print(f"V200 after expansion: {v_hot[1]:.4f} eV")
print(f"Debye temperature (rough): {debye_temperature:.0f} K")
print(f"Vibration factor 111 at {t_hot:.0f} K: {smearing[0]:.4f}")
print(f"Vibration factor 200 at {t_hot:.0f} K: {smearing[1]:.4f}")
print(f"Resistivity (rough): {resistivity * 1e8:.1f} uOhm cm")
print(f"Drude lifetime: {lifetime * 1e15:.2f} fs")
print(f"Lifetime broadening hbar/tau: {broadening:.3f} eV")
print(f"First-order splitting at L, 2*V111: {2 * v111:.3f} eV")
print(f"First-order splitting at X, 2*V200: {2 * v200:.3f} eV")
print(f"Second-order coupling S at L: {second_order[0]:.3f} eV")
print(f"Second-order coupling S at X: {second_order[1]:.3f} eV")
print(f"Splitting at L, only 111 and 200: {two_shell[0]:.3f} eV")
print(f"Splitting at X, only 111 and 200: {two_shell[1]:.3f} eV")
print(f"Splitting at L, all shells in basis: {full[0]:.2f} eV")
print(f"Splitting at X, all shells in basis: {full[1]:.2f} eV")
print("finished without a failed check")
```

Output:

```
Ion charge Z: 3
Core radius: 1.12 bohr = 0.05927 nm
Lattice constant (rough): 0.405 nm
Volume per atom: 0.016608 nm^3
Fermi wavevector: 17.488 nm^-1
G111: 26.871 nm^-1
G200: 31.028 nm^-1
First zero q0: 26.503 nm^-1
G111/q0: 1.0139
G200/q0: 1.1707
G111*Rc: 1.5926 rad
G200*Rc: 1.8390 rad
delta111: 0.0218 rad
delta200: 0.2682 rad
cos(G111*Rc): -0.0218
cos(G200*Rc): -0.2650
Bare V111: 0.0987 eV
Bare V200: 0.8996 eV
Bare ratio V111/V200: 0.1097
Dielectric function at G111: 1.4493
Dielectric function at G200: 1.2924
Screened V111: 0.0681 eV
Screened V200: 0.6961 eV
Screened ratio V111/V200: 0.0978
Ratio from defining integrals: 0.0978
Core radius for V111=0: 1.1047 bohr
Lower Rc for |ratio|=1/3: 1.0686 bohr
Upper Rc for |ratio|=1/3: 1.1735 bohr
V111 with exchange screening: 0.0833 eV
V200 with exchange screening: 0.8469 eV
Ratio with exchange: 0.0984
Expansion coefficient (rough): 2.3e-05 K^-1
Temperatures compared: 300 and 400 K
V111 after expansion: 0.0565 eV
V200 after expansion: 0.6834 eV
Debye temperature (rough): 400 K
Vibration factor 111 at 400 K: 0.9525
Vibration factor 200 at 400 K: 0.9372
Resistivity (rough): 2.7 uOhm cm
Drude lifetime: 7.28 fs
Lifetime broadening hbar/tau: 0.090 eV
First-order splitting at L, 2*V111: 0.136 eV
First-order splitting at X, 2*V200: 1.392 eV
Second-order coupling S at L: -0.674 eV
Second-order coupling S at X: -0.700 eV
Splitting at L, only 111 and 200: 0.107 eV
Splitting at X, only 111 and 200: 1.389 eV
Splitting at L, all shells in basis: -0.70 eV
Splitting at X, all shells in basis: 0.37 eV
finished without a failed check
```
